# Why Power-Law Selectors Limit the Size of Half-Biased Crossbar Arrays: a numerical check

```python
"""
Result under test: a selector with I = A*sign(V)*|V|**n has half-bias
rejection K = I(V)/I(V/2) = 2**n, independent of A and V, so K = 20000
needs n = log2(20000), which lies between 14 and 15. An ohmic element in
series lowers K and raises the exponent needed.
Symbols: V full select voltage, n exponent, K rejection, N lines per side,
f allowed row leakage / selected current, V0 voltage scale of a sinh
selector, s selector's share of V in a fully selected series cell.
"""
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

V_SEL = 2.0        # volt
I_SEL = 10e-6      # ampere
K_TARGET = 20000.0
BUDGET = 0.10
V0 = 0.1           # volt


def power_current(v, n, scale=I_SEL / V_SEL):
    """Odd power law; scale is the current at 1 V."""
    return scale * np.sign(v) * np.abs(v) ** n


def array_currents(size, n, fraction):
    """Cell currents; cell (0, 0) is selected, fraction is 1/2 or 1/3."""
    rows = np.full(size, fraction * V_SEL)
    cols = np.full(size, (1 - fraction) * V_SEL)
    rows[0], cols[0] = V_SEL, 0.0
    return power_current(rows[:, None] - cols[None, :], n)


def row_leakage(size, n):
    cells = array_currents(size, n, 0.5)
    return cells[0, 1:].sum() / cells[0, 0]


def selector_drop(v, n, s):
    """Selector voltage in a series cell that carries I_SEL at V_SEL."""
    u_full = s * V_SEL
    resistance = (1 - s) * V_SEL / I_SEL

    def mismatch(u):
        return u + resistance * I_SEL * (u / u_full) ** n - v
    return brentq(mismatch, 0.0, v, xtol=1e-14, rtol=1e-14, maxiter=1000)


def series_current(v, n, s):
    return I_SEL * (selector_drop(v, n, s) / (s * V_SEL)) ** n


def series_rejection(n, s):
    return I_SEL / series_current(V_SEL / 2, n, s)


def exponent_formula(k, s):
    return math.log(k) / math.log(s / (0.5 - (1 - s) / k))


# --- Power law: rejection does not depend on voltage or prefactor
for n in (2, 7.5, 14, 15):
    for v in (0.5, 2.0, 3.0):
        for scale in (1e-9, 1e-5):
            k = power_current(v, n, scale) / power_current(v / 2, n, scale)
            assert abs(k / 2 ** n - 1) < 1e-11

# --- Exponent needed, by root search on currents
n_need = brentq(lambda n: math.log(power_current(V_SEL, n)
                / power_current(V_SEL / 2, n) / K_TARGET), 1, 40)
assert abs(n_need - math.log(K_TARGET) / math.log(2)) < 1e-9
assert 14 < n_need < 15
n_third = brentq(lambda n: math.log(power_current(V_SEL, n)
                 / power_current(V_SEL / 3, n) / K_TARGET), 1, 40)
assert abs(n_third - math.log(K_TARGET) / math.log(3)) < 1e-9

# --- Explicit arrays: bias map, leakage and largest size
size = 40
half = array_currents(size, 5, 0.5)
third = array_currents(size, 5, 1 / 3)
assert np.count_nonzero(half) - 1 == 2 * (size - 1)
assert np.count_nonzero(third) - 1 == size ** 2 - 1
third_ratio = np.abs(third).ravel()[1:] / third[0, 0]
assert np.allclose(third_ratio, 3.0 ** -5, rtol=1e-10, atol=0)
assert abs(row_leakage(size, 5) / ((size - 1) / 2 ** 5) - 1) < 1e-11
for n in (6, 7, 8, 9):
    largest = math.floor(1 + BUDGET * 2 ** n)
    assert row_leakage(largest, n) <= BUDGET < row_leakage(largest + 1, n)

# --- Sinh selector: rejection and average log-log slope


def sinh_rejection(v):
    return math.sinh(v / V0) / math.sinh(v / 2 / V0)


def sinh_slope(v):
    return (v / V0) / math.tanh(v / V0)


for v in (0.3, 2.0, 2.2):
    assert abs(sinh_rejection(v) / (2 * math.cosh(v / 2 / V0)) - 1) < 1e-11
    area = quad(lambda x: sinh_slope(math.exp(x)),
                math.log(v / 2), math.log(v))[0]
    assert abs(area / math.log(2) - math.log2(sinh_rejection(v))) < 1e-8
v_sinh = brentq(lambda v: math.log(sinh_rejection(v) / K_TARGET), 0.5, 4)
assert abs(v_sinh - 2 * V0 * math.acosh(K_TARGET / 2)) < 1e-9
v_double = brentq(lambda v: math.log(sinh_rejection(v) / K_TARGET / 2),
                  0.5, 4) - v_sinh
assert abs(v_double - 2 * V0 * math.log(2)) < 1e-6

# --- Series resistance: local slope, bound, exponent needed, ceiling


def series_slope(v, n, s):
    share = selector_drop(v, n, s) / v
    return n / (n - (n - 1) * share)


for v in (1.0, 1.5, 2.0):
    h = 1e-4
    numeric = math.log(series_current(v * math.exp(h), 15, 0.8)
                       / series_current(v * math.exp(-h), 15, 0.8)) / (2 * h)
    assert abs(numeric / series_slope(v, 15, 0.8) - 1) < 1e-5
area = quad(lambda x: series_slope(math.exp(x), 15, 0.8),
            math.log(V_SEL / 2), math.log(V_SEL))[0]
series_mean = area / math.log(2)
assert abs(series_mean - math.log2(series_rejection(15, 0.8))) < 1e-6

shares = (1.0, 0.9, 0.8, 0.7, 0.6)
needed = []
for s in shares:
    root = brentq(lambda n: math.log(series_rejection(n, s) / K_TARGET),
                  2, 200)
    assert abs(root / exponent_formula(K_TARGET, s) - 1) < 1e-8
    if s < 1:
        assert series_rejection(15, s) < 2 ** 15
        assert root > n_need
    needed.append(root)

s_low = 0.49
ceiling = (1 - s_low) / (0.5 - s_low)
climb = [series_rejection(n, s_low) for n in (20, 200, 2000, 20000)]
assert all(a < b for a, b in zip(climb, climb[1:]))
# The approach to the ceiling is of order 1/n, hence the 2 percent margin.
assert climb[-1] < ceiling and climb[-1] > 0.98 * ceiling
s_min = (K_TARGET / 2 - 1) / (K_TARGET - 1)
s_root = brentq(lambda s: (1 - s) - K_TARGET * (0.5 - s), 0.4, 0.5)
assert abs(s_min - s_root) < 1e-10

# --- Worked example
print(f"Select voltage: {V_SEL:.1f} V")
print(f"Selected current: {I_SEL * 1e6:.1f} uA")
print(f"Target rejection: {K_TARGET:.0f}")
print(f"Row leakage budget f: {BUDGET:.2f}")
print(f"Exponent needed, half bias: {n_need:.4f}")
print(f"Exponent needed, third bias: {n_third:.4f}")
print(f"Half-select current at target: {I_SEL / K_TARGET * 1e9:.3f} nA")
print(f"Largest N at target: {round(1 + BUDGET * K_TARGET)}")
for n in (2, 14, 15):
    k = power_current(V_SEL, n) / power_current(V_SEL / 2, n)
    print(f"n={n}: rejection {k:.0f}, half-select current "
          f"{I_SEL / k * 1e9:.4g} nA, largest N {math.floor(1 + BUDGET * k)}")
print(f"Sinh selector V0: {V0:.2f} V")
for v in (2.0, 2.2):
    k = sinh_rejection(v)
    print(f"Sinh at {v:.1f} V: rejection {k:.0f}, mean slope "
          f"{math.log2(k):.3f}")
    print(f"  slope at V/2 {sinh_slope(v / 2):.2f}, at V {sinh_slope(v):.2f}")
    print(f"  I0 for the same selected current: "
          f"{I_SEL / math.sinh(v / V0) * 1e15:.2f} fA")
print(f"Sinh voltage for target rejection: {v_sinh:.4f} V")
print(f"Sinh voltage per doubling of rejection: {v_double:.4f} V")
for s, root in zip(shares, needed):
    print(f"Selector share {s:.1f}: exponent needed {root:.2f}")
print(f"Series resistance at share 0.8: {0.2 * V_SEL / I_SEL / 1e3:.1f} kohm")
print(f"Rejection at share 0.8, n=15: {series_rejection(15, 0.8):.1f}")
print(f"Mean slope at share 0.8, n=15: {series_mean:.3f}")
print(f"Slope at V/2, share 0.8, n=15: {series_slope(1.0, 15, 0.8):.3f}")
print(f"Slope at V, share 0.8, n=15: {series_slope(2.0, 15, 0.8):.3f}")
print(f"Rejection ceiling at share 0.49: {ceiling:.1f}")
print(f"Rejection at share 0.49, n=20000: {climb[-1]:.1f}")
print(f"Share that must be exceeded for target: {s_min:.6f}")
print("PASS")
```

Output:

```
Select voltage: 2.0 V
Selected current: 10.0 uA
Target rejection: 20000
Row leakage budget f: 0.10
Exponent needed, half bias: 14.2877
Exponent needed, third bias: 9.0145
Half-select current at target: 0.500 nA
Largest N at target: 2001
n=2: rejection 4, half-select current 2500 nA, largest N 1
n=14: rejection 16384, half-select current 0.6104 nA, largest N 1639
n=15: rejection 32768, half-select current 0.3052 nA, largest N 3277
Sinh selector V0: 0.10 V
Sinh at 2.0 V: rejection 22026, mean slope 14.427
  slope at V/2 10.00, at V 20.00
  I0 for the same selected current: 41.22 fA
Sinh at 2.2 V: rejection 59874, mean slope 15.870
  slope at V/2 11.00, at V 22.00
  I0 for the same selected current: 5.58 fA
Sinh voltage for target rejection: 1.9807 V
Sinh voltage per doubling of rejection: 0.1386 V
Selector share 1.0: exponent needed 14.29
Selector share 0.9: exponent needed 16.85
Selector share 0.8: exponent needed 21.07
Selector share 0.7: exponent needed 29.43
Selector share 0.6: exponent needed 54.31
Series resistance at share 0.8: 40.0 kohm
Rejection at share 0.8, n=15: 1158.9
Mean slope at share 0.8, n=15: 10.179
Slope at V/2, share 0.8, n=15: 14.928
Slope at V, share 0.8, n=15: 3.947
Rejection ceiling at share 0.49: 51.0
Rejection at share 0.49, n=20000: 50.5
Share that must be exceeded for target: 0.499975
PASS
```
